# Crossing tie lines in a ternary diagram and the reaction between them

**Q.** On an isothermal diagram for silicon, a metal M and oxygen, I can join Si to MO$_2$ and also M to SiO$_2$. The two lines cross. Why should I not draw both? Each joins two perfectly respectable phases.

**A.** Because a tie line makes a claim about energy. Let me fix the terms first. Temperature and pressure are given, and the system is closed. Each phase $j$ has a fixed composition, described by a vector $\mathbf n_j$ that counts the atoms of the three elements in one formula unit. Its Gibbs energy per formula unit is $G_j$. Energies of strain and of interfaces are left out, so the energy of a mixture is the sum over its phases.

I call the tie line AB stable if a sample holding positive amounts of A and B cannot lower its Gibbs energy by turning into any other mixture with the same atoms. The ratio of A to B does not matter. If one such sample could lower its energy, every other would contain a small multiple of that sample, and could lower its energy by converting that part.

**Q.** That is a statement about one line. What does the crossing add?

**A.** It supplies a chemical reaction. Let AB and CD cross at a point interior to both segments. A sample with the composition of that point can be made from A and B, or from C and D, with positive amounts in each case:

$$\alpha\mathbf n_A+\beta\mathbf n_B=\gamma\mathbf n_C+\delta\mathbf n_D,\qquad \alpha,\beta,\gamma,\delta>0 .$$

This is the balanced reaction

$$\alpha A+\beta B\rightarrow\gamma C+\delta D .$$

**Q.** Could there be several such reactions, with different energies? Then "the" reaction energy would mean nothing.

**A.** There is one, apart from an overall factor. A does not lie on the line CD: if it did, the lines AB and CD would meet at A, and not at an interior point of AB. So $\mathbf n_A,\mathbf n_C,\mathbf n_D$ are linearly independent and span the three-dimensional space of atom counts. Four vectors of rank three obey $4-3=1$ independent linear relation, which is the reaction above. A positive overall factor changes the size of its energy but not the sign.

Define, as products minus reactants,

$$\Delta G=\gamma G_C+\delta G_D-\alpha G_A-\beta G_B .$$

**Q.** Tabulated energies are measured from the elements. Does that choice enter?

**A.** No. A change of elemental references adds $\mathbf r\cdot\mathbf n_j$ to each $G_j$, with the same vector $\mathbf r$ for all phases. Then $\Delta G$ changes by

$$\mathbf r\cdot(\gamma\mathbf n_C+\delta\mathbf n_D-\alpha\mathbf n_A-\beta\mathbf n_B)=0,$$

because the bracket vanishes by balance. Formation energies are sufficient.

**Q.** Then show me that the two lines exclude each other.

**A.** Suppose $\Delta G<0$. Take a sample of $p$ units of A and $q$ units of B, and choose $\varepsilon>0$ so small that $\varepsilon\alpha\le p$ and $\varepsilon\beta\le q$. Let the reaction run by the amount $\varepsilon$. The atoms are conserved and the energy changes by $\varepsilon\Delta G<0$, so AB is not stable. Hence

$$\text{AB stable}\ \Rightarrow\ \Delta G\ge0 .$$

The reverse reaction has energy $-\Delta G$. The same argument applied to C and D gives

$$\text{CD stable}\ \Rightarrow\ \Delta G\le0 .$$

If both are stable, then $\Delta G=0$.

**Q.** So they can both be stable after all. You have an escape clause.

**A.** Yes, and that is why the statement needs the word "generically". In the space of the four energies, $\Delta G=0$ is one linear equation with nonzero coefficients. Its solutions form a hyperplane, which has zero volume. Changing a single energy by $\eta\neq0$ changes $\Delta G$ by $-\alpha\eta$, $-\beta\eta$, $\gamma\eta$ or $\delta\eta$. None of these is zero, so any such change destroys the tie.

The same condition can be read through chemical potentials. Since $\mathbf n_A,\mathbf n_B,\mathbf n_C$ are also independent (C is not on the line AB), the three equations $G_j=\boldsymbol\mu\cdot\mathbf n_j$ for A, B and C fix the three potentials $\boldsymbol\mu$. Substituting them gives

$$\Delta G=\delta G_D+\boldsymbol\mu\cdot(\gamma\mathbf n_C-\alpha\mathbf n_A-\beta\mathbf n_B)
=\delta\,(G_D-\boldsymbol\mu\cdot\mathbf n_D),$$

where balance was used to replace the bracket by $-\delta\mathbf n_D$. A tie therefore demands that a fourth phase meet potentials already fixed by three.

**Q.** But I can vary the temperature until the tie occurs.

**A.** You can, if $\Delta G$ changes sign. At fixed pressure $d\Delta G/dT=-\Delta S$, with $\Delta S$ the reaction entropy. Near a zero at $T_0$ where $\Delta S\ne0$,

$$\Delta G\simeq-\Delta S\,(T-T_0),$$

so the zero is isolated. If the four phases are the whole system, they can coexist at $T_0$, and the tie line switches from one pair to the other there. An isothermal diagram drawn at a temperature chosen without reference to $T_0$ does not show the tie.

**Q.** Very well: one sign, one winner. I compute $\Delta G$, find it positive, and draw AB.

**A.** That step needs a condition. A positive sign removes CD. It establishes AB if no other phases exist, but with more phases it may not.

**Q.** Then what would establish AB?

**A.** Suppose that A and B are each stable by themselves. Then AB is stable if and only if no crossing pair, and no single phase lying on AB, can be formed from A and B with a negative reaction energy.

One direction is the replacement argument already given, which works equally for a single product. For the other, let $h$ be the lowest Gibbs energy per atom at each composition. With finitely many phases, $h$ is a convex surface made of flat triangles whose corners are phases. Let $f$ be $h$ minus the straight chord from A to B, taken along AB. Then $f$ is convex, and $f=0$ at both ends because A and B are stable.

If AB is unstable, $f<0$ at some interior point $x^*$. Any other interior point lies between $x^*$ and one end, so convexity makes $f$ negative there too. A function that is zero at both ends and negative between them is not linear, so $f$ has a change of slope at some interior point $x$. It cannot lie inside a flat triangle. There are two possibilities:

- The point $x$ is a corner. Then a phase lies on AB with energy below the chord, and forming it from A and B has negative energy.
- The point $x$ is interior to an edge CD. This edge does not run along AB, since $h$ would then be linear along AB near $x$. So it crosses AB, its energy at $x$ is below the chord, and the reaction to C and D has negative energy.

**Q.** And your claim for only four phases?

**A.** It follows. The line CD separates A from B, so A lies outside the triangle BCD and cannot be made from the other three phases. The same holds for each of the four, so each is stable by itself. No third phase lies on AB, and CD is the only crossing pair. Thus $\Delta G>0$ selects AB and $\Delta G<0$ selects CD.

**Q.** I would like to see a case where the single sign misleads.

**A.** Take a dioxide on silicon at 1000 K, where $kT=0.0862$ eV. I use rough, rounded formation energies in eV per formula unit, with the elements at zero. The first set lies in the regime of titanium:

$$G(\mathrm{SiO_2})=-7.6,\quad G(\mathrm{MO_2})=-7.9,\quad G(\mathrm{MSi_2})=-1.4 .$$

Your original crossing gives

$$\mathrm{MO_2+Si\rightarrow M+SiO_2}:\quad \Delta G=-7.6+7.9=+0.30\ \text{eV}.$$

This favours Si–MO$_2$. But the line from MSi$_2$ to SiO$_2$ also crosses it. Per MO$_2$, the metal balance gives one MSi$_2$, the oxygen balance gives one SiO$_2$, and silicon then requires $2+1=3$ atoms:

$$\mathrm{MO_2+3Si\rightarrow MSi_2+SiO_2}:\quad \Delta G=-1.4-7.6+7.9=-1.10\ \text{eV}.$$

The oxide beats the bare metal and loses to the silicide. Adding further phases to the list could not rescue Si–MO$_2$, because the downhill reaction would remain available.

**Q.** Perhaps you chose the one awkward case.

**A.** I also compared the criterion with direct minimization of the energy in 14 artificial systems. Each had three elements and seven randomly chosen compounds with partly random energies. Among pairs of individually stable phases, 240 were stable tie lines and 232 were not, and the reaction signs gave the same verdict as minimization for every pair. Of the 232 unstable pairs, 166 still won at least one crossing. Those counts belong to the random energies used, not to real materials.

**Q.** Now give me an oxide that survives.

**A.** Keep SiO$_2$ at $-7.6$ eV, and take values in the regime of hafnium: $G(\mathrm{MO_2})=-10.0$ eV and $G(\mathrm{MSi_2})=-2.0$ eV. The silicide reaction becomes

$$\Delta G=-2.0-7.6+10.0=+0.40\ \text{eV}.$$

Six atoms take part, so at the crossing the chord of the losing pair lies $0.40/6=0.067$ eV per atom above that of Si–MO$_2$. In the titanium-like set the corresponding gap is $-1.10/6=-0.18$ eV per atom.

**Q.** Hafnium also forms a silicate. It lies between MO$_2$ and SiO$_2$, away from your tie line. Surely it is harmless?

**A.** It does not lie on the tie line, but the line from it to MSi$_2$ crosses. Let its formation from the two oxides release 0.1 eV, so that $G(\mathrm{MSiO_4})=-10.0-7.6-0.1=-17.7$ eV. Oxygen balance requires half a silicate per MO$_2$, metal balance leaves half a silicide, and silicon needs $2(0.5)+0.5=1.5$ atoms:

$$\mathrm{MO_2+\tfrac32Si\rightarrow\tfrac12MSi_2+\tfrac12MSiO_4},$$

$$\Delta G=\tfrac12(-2.0)+\tfrac12(-17.7)+10.0=+0.15\ \text{eV}.$$

This is the smallest of the five competing reaction energies per MO$_2$. The other three, which form M with silicate, M with SiO$_2$, and MSi$_2$ with O$_2$, cost 1.15, 2.40 and 8.00 eV. All are positive, and Si and MO$_2$ are each stable within this list, so the tie line is stable.

**Q.** With energies that rough, 0.15 eV does not impress me.

**A.** Nor should it settle the matter for a real oxide. If each compound energy may be wrong by $\epsilon$, the last reaction energy may shift by $(1+\tfrac12+\tfrac12)\epsilon=2\epsilon$. The verdict is secure against every combination of errors only for $\epsilon<0.15/2=0.075$ eV. The list of phases matters too. Another silicide, with energy $g$ per M atom, would overturn the verdict together with the silicate if $\tfrac12(g-17.7)+10.0<0$, that is, if $g<-2.3$ eV.

Other omissions can be sized against the same 0.15 eV per MO$_2$:

- A reaction entropy of roughly $1k$ per MO$_2$, over 300 K of heating, shifts the energy by 0.026 eV.
- A net interface energy change of roughly 1 J/m$^2$, shared over a 3 nm film that reacts completely, with 0.035 nm$^3$ per MO$_2$, amounts to 0.073 eV. If only part of the film reacts, fewer MO$_2$ units share the same change: it equals the whole margin at a reacted thickness of 1.5 nm and exceeds it below that. Its sign decides whether it helps or harms.
- If the silicide can dissolve in another phase at activity $a$, the reaction energy becomes $0.15+\tfrac12kT\ln a$ eV. It is negative for $a<\exp[-0.15/(0.5\times0.0862)]\approx0.03$. The tie line thus excludes the pure silicide, but not a sufficiently dilute one.

**Q.** Suppose the wafer is annealed in vacuum. What if a product leaves as gas?

**A.** Then the pressure of that gas enters the sign. Take roughly $-1.9$ eV for SiO gas at 1 bar and treat it as ideal. For

$$\mathrm{MO_2+4Si\rightarrow MSi_2+2SiO},$$

the energy at 1 bar is $-2.0+2(-1.9)+10.0=4.2$ eV. At pressure $p$ it is $4.2\ \text{eV}+2kT\ln(p/1\,\text{bar})$, which vanishes at

$$p=e^{-4.2/(2\times0.0862)}\ \text{bar}\approx2\times10^{-8}\ \text{Torr}.$$

Below this SiO pressure at the contact, the hafnium-like oxide is attacked. SiO$_2$ on silicon is attacked already below about $2\times10^{-7}$ Torr, since $\mathrm{SiO_2+Si\rightarrow2SiO}$ costs 3.8 eV at 1 bar. These are partial pressures of SiO where the solids meet, not readings of a chamber gauge.

**Q.** And with oxygen present? You have proved that Si and MO$_2$ coexist, so there should be no interlayer.

**A.** That conclusion does not follow, because added oxygen moves the overall composition off the tie line. For ten Si, ten MO$_2$ and one O$_2$, minimization gives nine Si, nine MO$_2$ and one MSiO$_4$. The reaction is

$$\mathrm{MO_2+Si+O_2\rightarrow MSiO_4},\qquad \Delta G=-17.7+10.0=-7.7\ \text{eV}$$

with O$_2$ at 1 bar. It is downhill for any oxygen pressure above about $10^{-36}$ Torr. Thermodynamics then permits the interlayer, provided SiO cannot escape from the contact. The reaction $\mathrm{MSiO_4+Si\rightarrow MO_2+2SiO}$ costs $-10.0+2(-1.9)+17.7=3.9$ eV at 1 bar and runs below about $1\times10^{-7}$ Torr of SiO. Below that pressure the added oxygen leaves as SiO and no silicate remains. Where the interlayer does form, its thickness depends on oxygen supply and on rates, which this argument does not contain.

**Q.** How much of this may I carry over to a real gate stack?

**A.** The energies are rough values for the regimes of HfO$_2$ and TiO$_2$ on silicon, not an assessed data set, and further silicides and lower oxides are missing. Tabulated formation enthalpies of HfO$_2$ differ by roughly 0.3 eV, well beyond the 0.075 eV the verdict can bear. With the silicate tied to the two oxides, the less negative value takes away about 0.14 eV of the 0.15 eV margin, so these numbers do not decide whether real HfO$_2$ is stable on silicon. Hafnium-based gate oxides are used on silicon, and a thin interlayer rich in SiO$_2$ can lie between the two. That is compatible with a stable Si–MO$_2$ tie line, because a real stack is not closed to oxygen during processing. While MO$_2$ remains, the model's equilibrium interlayer is a silicate, and SiO$_2$ appears only after all MO$_2$ has been converted; a layer that stays close to SiO$_2$ beside the oxide is outside its equilibrium description.

For choosing an oxide, the usable rule is therefore conditional. In a closed system of bulk phases at the stated temperature, check that the oxide itself is stable, then require a positive energy for every reaction with silicon that leads to a crossing pair or to a phase on the tie line. One negative energy rejects the contact; one positive energy removes one competitor. The numerical output below lists the competing reactions for both sets.

## Calculated quantities

```
Random four-phase crossings tested: 150
Many-phase pairs: 240 stable, 232 unstable
Unstable pairs that still win some crossing: 166
Temperature 1000 K, kT = 0.0862 eV
Hf-like formation energies (eV/formula): SiO2 -7.6, MO2 -10.0, MSi2 -2.0, MSiO4 -17.7
  MO2 + 1.50 Si -> 0.50 MSi2 + 0.50 MSiO4: dG = +0.15 eV
  MO2 + 3.00 Si -> 1.00 SiO2 + 1.00 MSi2: dG = +0.40 eV
  MO2 + 0.50 Si -> 0.50 M + 0.50 MSiO4: dG = +1.15 eV
  MO2 + 1.00 Si -> 1.00 M + 1.00 SiO2: dG = +2.40 eV
  MO2 + 2.00 Si -> 1.00 O2 + 1.00 MSi2: dG = +8.00 eV
  Si-MO2 tie line stable by minimization: True
Ti-like formation energies (eV/formula): SiO2 -7.6, MO2 -7.9, MSi2 -1.4
  MO2 + 3.00 Si -> 1.00 SiO2 + 1.00 MSi2: dG = -1.10 eV
  MO2 + 1.00 Si -> 1.00 M + 1.00 SiO2: dG = +0.30 eV
  MO2 + 2.00 Si -> 1.00 O2 + 1.00 MSi2: dG = +6.50 eV
  Si-MO2 tie line stable by minimization: False
Crossing of Si-MO2 and MSi2-SiO2, atomic fractions Si, M, O: 0.5000, 0.1667, 0.3333
  Hf-like: dG = +0.40 eV, gap = +0.0667 eV/atom, phases Si + MO2
  Ti-like: dG = -1.10 eV, gap = -0.1833 eV/atom, phases SiO2 + MSi2
Tuned tie (four phases only): G(MSi2) = -2.40 eV
Hf-like: bearable error in each compound energy = 0.075 eV
Smallest Hf-like reaction energy: 0.150 eV per MO2
Silicide activity below which it forms: 0.031
Rough entropy 1 k per MO2, heating 300 K: 0.026 eV per MO2
Rough interface change 1 J/m2, film 3 nm, 0.035 nm3 per MO2: 0.073 eV per MO2
Film thickness where this equals the margin: 1.5 nm
Rough SiO gas formation energy at 1 bar: -1.9 eV
  SiO2 + Si -> 2 SiO: dG = 3.80 eV, runs below 2.0e-07 Torr SiO
  MO2 + 4 Si -> MSi2 + 2 SiO: dG = 4.20 eV, runs below 2.0e-08 Torr SiO
10 Si + 10 MO2 + 1 O2 gives: 9.00 Si, 9.00 MO2, 1.00 MSiO4
MO2 + Si + O2 -> MSiO4: dG = -7.70 eV, runs above 1.2e-36 Torr O2
```
